# Why the indium content of InGaN falls on heating: verification in Python

```python
"""
Result under test: indium fraction x of an InGaN film in steady growth,
    x F + x (1-x) (D_In - D_Ga) = F_In,
    dx/dT = -x (1-x) (D_In' - D_Ga') / [F + (1-2x)(D_In - D_Ga)].
F_In, F_Ga : arriving metal fluxes (monolayers/s), F = F_In + F_Ga
D_i = A_i exp(-E_i/kT) : loss rate of one exposed atom (1/s)
D_i' : temperature derivative of D_i;  J : net growth rate (monolayers/s)
Independent roads: a random simulation of one stack of atoms, and a
recursion for the chance that a covered atom is uncovered again.
"""
import math
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.optimize import brentq

KB = k_joule / e_charge            # eV/K
F_IN, F_GA = 0.3, 0.7
F = F_IN + F_GA
E_IN, E_GA = 2.6, 3.2              # eV
A_IN, A_GA = 1e13, 1e13            # 1/s
A_GA_ALTERED = 1e17                # 1/s, artificial counterexample


def loss_rates(T, a_ga=A_GA):
    return (A_IN * math.exp(-E_IN / (KB * T)),
            a_ga * math.exp(-E_GA / (KB * T)))


def composition_formula(d_in, d_ga):
    delta = d_in - d_ga
    b = F + delta
    return 2 * F_IN / (b + math.sqrt(b * b - 4 * delta * F_IN))


def slope_parts(T, a_ga=A_GA):
    """Indium part, gallium part and denominator of the slope formula."""
    d_in, d_ga = loss_rates(T, a_ga)
    x = composition_formula(d_in, d_ga)
    den = F + (1 - 2 * x) * (d_in - d_ga)
    w = x * (1 - x) / (den * KB * T * T)
    return -w * d_in * E_IN, w * d_ga * E_GA, den


def stack_recursion(d_in, d_ga):
    """Rate g of permanent covering, found by allowing ever taller stacks.
    Returns composition of kept atoms, g, and both kept fractions."""
    g = F
    for _ in range(20000):
        new = F_IN * g / (g + d_in) + F_GA * g / (g + d_ga)
        done = abs(new - g) < 1e-16
        g = new
        if done:
            break
    s_in, s_ga = g / (g + d_in), g / (g + d_ga)
    x = F_IN * s_in / (F_IN * s_in + F_GA * s_ga)
    return x, g, s_in, s_ga


def simulate_stack(d_in, d_ga, seed, events=1500000):
    """Random arrivals and losses on one stack; 1 = In, 0 = Ga."""
    draws = np.random.default_rng(seed).random(events).tolist()
    stack = [0]
    time = time_in_top = 0.0
    for u in draws:
        if stack:
            top = stack[-1]
            total = F + (d_in if top else d_ga)
        else:
            top, total = 0, F
        time += 1 / total          # mean waiting time in this state
        if top:
            time_in_top += 1 / total
        v = u * total
        if v < F_IN:
            stack.append(1)
        elif v < F:
            stack.append(0)
        else:
            stack.pop()
    return sum(stack) / len(stack), time_in_top / time, len(stack) / time


def recursion_x(T, a_ga=A_GA):
    return stack_recursion(*loss_rates(T, a_ga))[0]


# Composition, exposed-layer composition and growth rate by simulation
cases = [("950 K", 950.0, A_GA), ("1000 K", 1000.0, A_GA),
         ("950 K, altered Ga", 950.0, A_GA_ALTERED)]
simulation_lines = []
for seed, (label, T, a_ga) in enumerate(cases, start=11):
    rates = loss_rates(T, a_ga)
    x_f = composition_formula(*rates)
    J_f = F - x_f * rates[0] - (1 - x_f) * rates[1]
    x_s, top_s, J_s = simulate_stack(*rates, seed)
    # tolerances: set well above the standard errors of the random sampling
    assert abs(x_s - x_f) < 0.005
    assert abs(top_s - x_f) < 0.006
    assert abs(J_s - J_f) < 0.01
    simulation_lines.append(
        f"{label}: x buried {x_s:.4f}, exposed {top_s:.4f}, "
        f"J {J_s:.4f}; formula x {x_f:.4f}, J {J_f:.4f}")

# Formula and slope against the recursion and its finite differences
h = 0.1
for a_ga, temperatures in ((A_GA, (850, 900, 950, 1000, 1050, 1150)),
                           (A_GA_ALTERED, (850, 900, 950))):
    for T in temperatures:
        rates = loss_rates(T, a_ga)
        x_r, g_r, _, _ = stack_recursion(*rates)
        x_f = composition_formula(*rates)
        assert abs(x_r - x_f) < 1e-10
        assert abs(g_r - (F - x_f * rates[0]
                          - (1 - x_f) * rates[1])) < 1e-8
        p_in, p_ga, den = slope_parts(T, a_ga)
        fd = (recursion_x(T + h, a_ga) - recursion_x(T - h, a_ga)) / (2 * h)
        assert den > 0
        assert abs(fd - p_in - p_ga) < 1e-4 * abs(fd)

# Cause: heat the loss of one species while the other stays frozen
T0 = 950.0
d_in, d_ga = loss_rates(T0)
p_in, p_ga, den0 = slope_parts(T0)
hi, lo = loss_rates(T0 + h), loss_rates(T0 - h)
fd_in = (stack_recursion(hi[0], d_ga)[0]
         - stack_recursion(lo[0], d_ga)[0]) / (2 * h)
fd_ga = (stack_recursion(d_in, hi[1])[0]
         - stack_recursion(d_in, lo[1])[0]) / (2 * h)
assert fd_in < 0 < fd_ga
assert abs(fd_in - p_in) < 1e-4 * abs(p_in)
assert abs(fd_ga - p_ga) < 1e-4 * abs(p_ga)
fd_all = (recursion_x(T0 + h) - recursion_x(T0 - h)) / (2 * h)

# End of growth, and falling composition from 800 K to shortly below it
def growth_margin(T):
    a, b = loss_rates(T)
    return F_IN / a + F_GA / b - 1


T_stop = brentq(growth_margin, 900, 1500)
assert stack_recursion(*loss_rates(T_stop - 20))[1] > 1e-3
assert stack_recursion(*loss_rates(T_stop + 20))[1] < 1e-9
scan = [recursion_x(T) for T in np.arange(800, T_stop - 10, 10)]
assert np.all(np.diff(scan) < 0)

# Reversal temperature, checked by the recursion on both sides
def reversal_temperature(a_ga):
    return (E_GA - E_IN) / (KB * math.log(a_ga * E_GA / (A_IN * E_IN)))


T_rev_equal = reversal_temperature(A_GA)
T_rev = reversal_temperature(A_GA_ALTERED)
def altered_fd(T):
    return (recursion_x(T + 1, A_GA_ALTERED)
            - recursion_x(T - 1, A_GA_ALTERED)) / 2


assert altered_fd(T_rev - 10) < 0 < altered_fd(T_rev + 10)
assert T_rev_equal > T_stop

# Printed numbers
x0, J0, s_in, s_ga = stack_recursion(d_in, d_ga)
rise_in = d_in * E_IN / (KB * T0**2)
rise_ga = d_ga * E_GA / (KB * T0**2)
assert rise_in > rise_ga and rise_in / d_in < rise_ga / d_ga
print(f"Fluxes In, Ga: {F_IN}, {F_GA} monolayers/s")
print(f"Barriers In, Ga: {E_IN}, {E_GA} eV")
print(f"Prefactors In, Ga: {A_IN:.0e}, {A_GA:.0e} 1/s")
print(f"Boltzmann constant: {KB:.6e} eV/K")
print(f"Main temperature: {T0:.0f} K, kT = {KB*T0:.6f} eV")
print(f"E/kT In, Ga: {E_IN/(KB*T0):.4f}, {E_GA/(KB*T0):.4f}")
print(f"Loss rate In: {d_in:.5f} 1/s")
print(f"Loss rate Ga: {d_ga:.4e} 1/s")
print(f"Absolute rise In: {rise_in:.4e} 1/(s K)")
print(f"Absolute rise Ga: {rise_ga:.4e} 1/(s K)")
print(f"Ratio of absolute rises In/Ga: {rise_in/rise_ga:.1f}")
print(f"Relative rise In: {100*rise_in/d_in:.3f} % per K")
print(f"Relative rise Ga: {100*rise_ga/d_ga:.3f} % per K")
print(f"Indium fraction of supply: {F_IN/F:.4f}")
print(f"Indium fraction of film x: {x0:.5f}")
print(f"Growth rate J: {J0:.5f} monolayers/s")
print(f"Kept fraction In: {s_in:.5f}, Ga: {s_ga:.6f}")
print(f"Lost flux In: {x0*d_in:.5f} monolayers/s")
print(f"Lost flux Ga: {(1-x0)*d_ga:.3e} monolayers/s")
print(f"x(1-x): {x0*(1-x0):.5f}")
print(f"Slope denominator: {den0:.5f} monolayers/s")
print(f"Slope, In part: {p_in:.5e} per K")
print(f"Slope, Ga part: {p_ga:.5e} per K")
print(f"Slope, total formula: {p_in+p_ga:.5e} per K")
print(f"Slope, finite difference: {fd_all:.5e} per K")
print(f"Change of x from 945 to 955 K: "
      f"{recursion_x(955)-recursion_x(945):.5f}")
warm = loss_rates(960)
print("Change of x from 950 to 960 K:")
print(f"  both losses heated: {stack_recursion(*warm)[0]-x0:.4e}")
print(f"  only In loss heated: {stack_recursion(warm[0], d_ga)[0]-x0:.4e}")
print(f"  only Ga loss heated: {stack_recursion(d_in, warm[1])[0]-x0:.4e}")
print("T (K), D_In (1/s), D_Ga (1/s), x, J (ML/s), dx/dT (1/K)")
for T in (850, 900, 950, 1000, 1050):
    a, b = loss_rates(T)
    x, g, _, _ = stack_recursion(a, b)
    q_in, q_ga, _ = slope_parts(T)
    print(f"  {T}, {a:.3e}, {b:.3e}, {x:.4f}, {g:.4f}, {q_in+q_ga:.3e}")
print("Random stack simulation (J in monolayers/s):")
for line in simulation_lines:
    print("  " + line)
print(f"Growth stops at: {T_stop:.1f} K")
print(f"Reversal, equal prefactors: {T_rev_equal:.0f} K, "
      f"kT = {KB*T_rev_equal:.3f} eV")
print(f"Altered Ga prefactor: {A_GA_ALTERED:.0e} 1/s")
print(f"Reversal, altered prefactor: {T_rev:.1f} K")
a, b = loss_rates(T0, A_GA_ALTERED)
print(f"Altered, 950 K: D_In {a:.4f}, D_Ga {b:.4f} 1/s")
print(f"Altered, x at 900 K: {recursion_x(900, A_GA_ALTERED):.4f}, "
      f"at 950 K: {recursion_x(950, A_GA_ALTERED):.4f}")
q_in, q_ga, _ = slope_parts(T0, A_GA_ALTERED)
print(f"Altered, slope at 950 K: {q_in+q_ga:.4e} per K")
print("PASS")
```

It prints:

```
Fluxes In, Ga: 0.3, 0.7 monolayers/s
Barriers In, Ga: 2.6, 3.2 eV
Prefactors In, Ga: 1e+13, 1e+13 1/s
Boltzmann constant: 8.617333e-05 eV/K
Main temperature: 950 K, kT = 0.081865 eV
E/kT In, Ga: 31.7597, 39.0889
Loss rate In: 0.16104 1/s
Loss rate Ga: 1.0566e-04 1/s
Absolute rise In: 5.3836e-03 1/(s K)
Absolute rise Ga: 4.3475e-06 1/(s K)
Ratio of absolute rises In/Ga: 1238.3
Relative rise In: 3.343 % per K
Relative rise Ga: 4.115 % per K
Indium fraction of supply: 0.3000
Indium fraction of film x: 0.26840
Growth rate J: 0.95670 monolayers/s
Kept fraction In: 0.85593, Ga: 0.999890
Lost flux In: 0.04322 monolayers/s
Lost flux Ga: 7.730e-05 monolayers/s
x(1-x): 0.19636
Slope denominator: 1.07454 monolayers/s
Slope, In part: -9.83803e-04 per K
Slope, Ga part: 7.94450e-07 per K
Slope, total formula: -9.83008e-04 per K
Slope, finite difference: -9.83009e-04 per K
Change of x from 945 to 955 K: -0.00985
Change of x from 950 to 960 K:
  both losses heated: -1.1199e-02
  only In loss heated: -1.1208e-02
  only Ga loss heated: 9.7038e-06
T (K), D_In (1/s), D_Ga (1/s), x, J (ML/s), dx/dT (1/K)
  850, 3.839e-03, 1.063e-06, 0.2992, 0.9989, -3.355e-05
  900, 2.758e-02, 1.204e-05, 0.2943, 0.9919, -2.109e-04
  950, 1.610e-01, 1.057e-04, 0.2684, 0.9567, -9.830e-04
  1000, 7.881e-01, 7.460e-04, 0.1825, 0.8555, -2.363e-03
  1050, 3.316e+00, 4.372e-03, 0.0738, 0.7514, -1.619e-03
Random stack simulation (J in monolayers/s):
  950 K: x buried 0.2681, exposed 0.2682, J 0.9564; formula x 0.2684, J 0.9567
  1000 K: x buried 0.1825, exposed 0.1826, J 0.8553; formula x 0.1825, J 0.8555
  950 K, altered Ga: x buried 0.5240, exposed 0.5233, J 0.4118; formula x 0.5234, J 0.4121
Growth stops at: 1226.0 K
Reversal, equal prefactors: 33533 K, kT = 2.890 eV
Altered Ga prefactor: 1e+17 1/s
Reversal, altered prefactor: 739.3 K
Altered, 950 K: D_In 0.1610, D_Ga 1.0566 1/s
Altered, x at 900 K: 0.3202, at 950 K: 0.5234
Altered, slope at 950 K: 9.1197e-03 per K
PASS
```
